**Correlation factor in the electromigration drift law of an fcc crystal**

When a field drives every atom of a pure fcc crystal with dilute vacancies, the drift velocity is v = (D\*/f) Z\*eE/kT, where D\* is the tracer diffusivity, f the correlation factor, Z\* the effective valence and E the field. Using D\* without f gives an apparent valence Z\*/f. The program computes f = 0.78145 from a double integral and asserts that the integral agrees with three-dimensional lattice sums. For periodic cells with one vacancy it obtains D\* from the decay of the tracer's characteristic function and the drift from biased steady states, and asserts that the correlation factor obtained from D\* agrees with the lattice formula for the same cell. It also asserts that a force on the tracer alone gives the fraction f of the full drift, a force on the hosts alone gives 1 − f, and that the mean cosine for the next jump but one is the square of that for the next jump. The inferred valence ratio extrapolates to 1.2796, against 1/f = 1.2797. For a gold wire with rough typical inputs, the apparent valence of −10.8 is corrected to −8.4. The last lines of output size neglected effects, including divacancies, temperature error and grain boundaries.

## Program and output

```python
"""Electromigration by vacancies in a pure fcc crystal.

Result under test: when a field drives every atom, the drift velocity is
    v = (D_tracer / f) * Z * e * E / (k T),   f = (1 - g) / (1 + g),
    g = (3 - < sqrt((3 - cy*cz)^2 - (cy + cz)^2) >) / 2,
with cy, cz cosines averaged over full periods. Using D_tracer without f
therefore gives an apparent valence Z / f.
Symbols: f correlation factor, -g mean cosine between successive tracer jumps,
Z effective valence, E electric field. Lattice lengths are in half cube edges,
jump rates are in units of the unbiased exchange rate, forces in units of kT.
"""
from itertools import product
import numpy as np
from scipy import constants
from scipy.sparse import coo_matrix, diags, identity
from scipy.sparse.linalg import splu

NEIGHBOURS = [d for d in product((-1, 0, 1), repeat=3)
              if sum(abs(c) for c in d) == 2]


def jump_list(cells, n_vacancies):
    """All atom jumps in a periodic cell, seen from one tagged atom.

    A state is the set of vacancy positions relative to the tagged atom.
    Two vacancies remain nearest neighbours (bound divacancy).
    """
    period = 2 * cells
    origin = (0, 0, 0)

    def add(a, b):
        return tuple((p + q) % period for p, q in zip(a, b))

    def subtract(a, b):
        return tuple((p - q) % period for p, q in zip(a, b))

    near = {add(origin, d) for d in NEIGHBOURS}
    sites = [s for s in product(range(period), repeat=3)
             if sum(s) % 2 == 0 and s != origin]
    if n_vacancies == 1:
        states = [(s,) for s in sites]
    else:
        states = sorted({tuple(sorted((s, add(s, d)))) for s in sites
                         for d in NEIGHBOURS if add(s, d) != origin})
    index = {state: i for i, state in enumerate(states)}
    source, target, step, tagged = [], [], [], []
    for i, state in enumerate(states):
        for k, vacancy in enumerate(state):
            others = state[:k] + state[k + 1:]
            for d in NEIGHBOURS:
                atom = add(vacancy, d)
                if not all(subtract(atom, o) in near for o in others):
                    continue
                new = (atom,) + others
                is_tagged = atom == origin
                if is_tagged:
                    new = tuple(subtract(v, vacancy) for v in new)
                source.append(i)
                target.append(index[tuple(sorted(new))])
                step.append(-d[0])
                tagged.append(is_tagged)
    return (len(states), np.array(source), np.array(target),
            np.array(step, float), np.array(tagged))


def uncorrelated_diffusivity(jumps):
    n, _, _, step, tagged = jumps
    return 0.5 * np.sum(step[tagged] ** 2) / n


def tracer_diffusivity(jumps, q=0.003):
    """Long-time decay rate of <exp(i q x)> of the tagged atom, over q^2."""
    n, source, target, step, tagged = jumps
    phase = np.exp(1j * q * step * tagged)
    generator = coo_matrix((phase, (target, source)), shape=(n, n)).tocsc()
    generator = generator - diags(np.bincount(source, minlength=n))
    shift = 0.01
    solver = splu((generator - shift * identity(n)).tocsc())
    vector = np.ones(n, complex) / np.sqrt(n)
    for _ in range(12):
        vector = solver.solve(vector)
        vector /= np.linalg.norm(vector)
    return -np.vdot(vector, generator @ vector).real / q**2


def mobility(jumps, on_tracer, on_hosts, force=1e-3):
    """Drift of the tagged atom per unit force, from the biased steady state."""
    n, source, target, step, tagged = jumps
    local_force = force * np.where(tagged, on_tracer, on_hosts)
    rate = np.exp(0.5 * local_force * step)
    matrix = np.zeros((n, n))
    np.add.at(matrix, (target, source), rate)
    np.add.at(matrix, (source, source), -rate)
    matrix[0, :] = 1.0
    right = np.zeros(n)
    right[0] = 1.0
    probability = np.linalg.solve(matrix, right)
    flow = probability[source] * rate * step
    return np.sum(flow[tagged]) / force


def successive_cosines(jumps):
    """Mean cosine of the next and next-but-one tracer jump."""
    n, source, target, step, tagged = jumps
    matrix = np.diag(np.bincount(source, minlength=n).astype(float))
    free = ~tagged
    np.add.at(matrix, (source[free], target[free]), -1.0)
    right = np.zeros(n)
    np.add.at(right, source[tagged], step[tagged])
    first = np.linalg.solve(matrix, right)
    right = np.zeros(n)
    np.add.at(right, source[tagged], first[target[tagged]])
    second = np.linalg.solve(matrix, right)
    norm = np.sum(step[tagged] ** 2)
    return [np.sum(step[tagged] * h[target[tagged]]) / norm
            for h in (first, second)]


def g_lattice_sum(points):
    """Three-dimensional average for g on a periodic grid, zero mode left out."""
    k = 2 * np.pi * np.arange(points) / points
    cx, cy, cz = (np.cos(k)[:, None, None], np.cos(k)[None, :, None],
                  np.cos(k)[None, None, :])
    top = np.sin(k)[:, None, None] ** 2 * (cy + cz) ** 2
    bottom = 2 * (3 - cx * cy - cy * cz - cz * cx)
    regular = bottom > 1e-9
    return np.mean(np.where(regular, top / np.where(regular, bottom, 1.0), 0.0))


def f_from_g(g):
    return (1 - g) / (1 + g)


def extrapolate(values, cells):
    """Remove the leading error, inversely proportional to the cell volume."""
    n1, n2 = (4 * c**3 for c in cells)
    return (n2 * values[1] - n1 * values[0]) / (n2 - n1)


# Infinite crystal: double integral against three-dimensional lattice sums.
grid = (np.arange(1500) + 0.5) * np.pi / 1500
cy, cz = np.cos(grid)[:, None], np.cos(grid)[None, :]
root_mean = np.mean(np.sqrt((3 - cy * cz) ** 2 - (cy + cz) ** 2))
g = 0.5 * (3 - root_mean)
f = f_from_g(g)
g_sum = (8 * g_lattice_sum(120) - g_lattice_sum(60)) / 7
assert abs(g - g_sum) < 1e-6

# Finite cells: kinetics against the lattice formula for the same cell.
single = {c: jump_list(c, 1) for c in (3, 4, 5)}
f_cell, valence_ratio = {}, {}
for c, jumps in single.items():
    d_tracer = tracer_diffusivity(jumps)
    f_cell[c] = d_tracer / uncorrelated_diffusivity(jumps)
    valence_ratio[c] = mobility(jumps, 1, 1) / d_tracer
    assert abs(f_cell[c] - f_from_g(g_lattice_sum(2 * c))) < 2e-5
ratio_limit = extrapolate([valence_ratio[4], valence_ratio[5]], (4, 5))
assert abs(ratio_limit - 1 / f) < 3e-3  # higher finite-size terms remain

# Successive jumps: the cosines form a geometric series.
cos_one, cos_two = successive_cosines(single[3])
assert abs(cos_one + g_lattice_sum(6)) < 1e-10
assert abs(cos_two - cos_one**2) < 1e-10

# Who is pushed decides which diffusivity enters the drift law.
d_free = uncorrelated_diffusivity(single[4])
share_tracer = mobility(single[4], 1, 0) / d_free
share_hosts = mobility(single[4], 0, 1) / d_free
share_all = mobility(single[4], 1, 1) / d_free
assert abs(share_tracer - f_cell[4]) < 2e-5
assert abs(share_hosts - (1 - f_cell[4])) < 2e-5
assert abs(share_all - 1) < 1e-5

# Bound divacancies: correlation factor and the same drift law.
f_pair_cell = {}
for c in (3, 4, 5):
    jumps = jump_list(c, 2)
    f_pair_cell[c] = tracer_diffusivity(jumps) / uncorrelated_diffusivity(jumps)
    if c == 3:
        pair_all = mobility(jumps, 1, 1) / uncorrelated_diffusivity(jumps)
        assert abs(pair_all - 1) < 1e-5
f_pair = extrapolate([f_pair_cell[4], f_pair_cell[5]], (4, 5))
f_pair_small = extrapolate([f_pair_cell[3], f_pair_cell[4]], (3, 4))
assert abs(f_pair - f_pair_small) < 0.01  # small cells, higher terms remain

# Worked example: gold wire, rough typical values.
temperature = 1200.0        # K
tracer_d = 2.0e-9           # cm2/s
resistivity = 12.0          # microohm cm
current_density = 1.0e4     # A/cm2
drift = -0.90               # micrometre/h, negative: against the field
kT = constants.k * temperature / constants.e              # eV
field = resistivity * 1e-6 * current_density              # V/cm
drift_cm_s = drift * 1e-4 / 3600
z_naive = drift_cm_s * kT / (tracer_d * field)
z_true = f * z_naive

# Sizes of neglected effects.
activation, temperature_error = 1.8, 5.0                  # eV, K
d_error = activation * temperature_error / (kT * temperature)
pair_share = 0.10
inverse_f_mixed = (1 - pair_share) / f + pair_share / f_pair
boundary_width, grain_size, boundary_ratio = 0.5, 0.5, 5.0e3   # nm, mm, 1
boundary_share = 3 * boundary_width * 1e-6 / grain_size * boundary_ratio
heat_transport, gradient = 1.0, 20.0                      # eV, K/cm
thermal_share = (heat_transport * gradient / temperature) / abs(z_true * field)
jump_length = 0.29                                        # nm
bias = abs(z_true) * field * jump_length * 1e-7 / kT
vacancy_fraction = 1e-4
f_shift = 4 * 5**3 * (f_cell[5] - f) * vacancy_fraction

print("INFINITE FCC CRYSTAL")
print(f"mean of square root in g      = {root_mean:.6f}")
print(f"g, double integral            = {g:.6f}")
print(f"g, 3D lattice sums            = {g_sum:.6f}")
print(f"correlation factor f          = {f:.5f}")
print(f"overestimate 1/f              = {1 / f:.4f}")
print("PERIODIC CELLS, ONE VACANCY")
for c in (3, 4, 5):
    print(f"{4 * c**3} sites: f = {f_cell[c]:.5f}, "
          f"Z_app/Z = {valence_ratio[c]:.4f}")
print(f"Z_app/Z, infinite-size limit  = {ratio_limit:.4f}")
print(f"108 sites: cosine, next jump  = {cos_one:.5f}")
print(f"108 sites: cosine, 2nd next   = {cos_two:.5f}")
print("DRIFT / (D_0 F/kT), 256 SITES")
print(f"force on tracer only          = {share_tracer:.5f}")
print(f"force on hosts only           = {share_hosts:.5f}")
print(f"force on all atoms            = {share_all:.5f}")
print("GOLD WIRE, ROUGH VALUES")
print(f"temperature                   = {temperature:.0f} K")
print(f"kT                            = {kT:.4f} eV")
print(f"tracer diffusivity            = {tracer_d:.1e} cm2/s")
print(f"D_tracer/f                    = {tracer_d / f:.2e} cm2/s")
print(f"resistivity                   = {resistivity:.0f} microohm cm")
print(f"current density               = {current_density:.1e} A/cm2")
print(f"electric field                = {field:.2f} V/cm")
print(f"atomic drift                  = {drift:.2f} micrometre/h")
print(f"atomic drift                  = {drift_cm_s:.2e} cm/s")
print(f"apparent valence, D_tracer    = {z_naive:.2f}")
print(f"effective valence, corrected  = {z_true:.2f}")
print(f"drift part, force on tracer   = {f * drift:.3f} micrometre/h")
print(f"drift part, force on hosts    = {(1 - f) * drift:.3f} micrometre/h")
print("NEGLECTED EFFECTS")
print(f"divacancy f, cells 3,4 / 4,5  = {f_pair_small:.3f} / {f_pair:.3f}")
print(f"assumed divacancy share of D* = {100 * pair_share:.0f} %")
print(f"1/f with divacancies          = {inverse_f_mixed:.3f}")
print(f"valence with divacancies      = {z_naive / inverse_f_mixed:.2f}")
print(f"activation energy             = {activation:.1f} eV")
print(f"D* error for {temperature_error:.0f} K error      "
      f"= {100 * d_error:.1f} %")
print(f"boundary width, grain size    = {boundary_width} nm, {grain_size} mm")
print(f"boundary/lattice diffusivity  = {boundary_ratio:.0e}")
print(f"max. grain-boundary D* share  = {100 * boundary_share:.1f} %")
print(f"heat of transport, gradient   = {heat_transport:.0f} eV, "
      f"{gradient:.0f} K/cm")
print(f"thermal/electrical force      = {100 * thermal_share:.1f} %")
print(f"jump length                   = {jump_length:.2f} nm")
print(f"force times jump length / kT  = {bias:.1e}")
print(f"assumed vacancy fraction      = {vacancy_fraction:.0e}")
print(f"rough upper estimate, f shift = {f_shift:.1e}")
print(f"valence if v/3 is used for v  = {z_true / 3:.2f}")
print("checks complete")
```

It prints:

```
INFINITE FCC CRYSTAL
mean of square root in g      = 2.754640
g, double integral            = 0.122680
g, 3D lattice sums            = 0.122680
correlation factor f          = 0.78145
overestimate 1/f              = 1.2797
PERIODIC CELLS, ONE VACANCY
108 sites: f = 0.79073, Z_app/Z = 1.2647
256 sites: f = 0.78545, Z_app/Z = 1.2732
500 sites: f = 0.78352, Z_app/Z = 1.2763
Z_app/Z, infinite-size limit  = 1.2796
108 sites: cosine, next jump  = -0.11686
108 sites: cosine, 2nd next   = 0.01366
DRIFT / (D_0 F/kT), 256 SITES
force on tracer only          = 0.78545
force on hosts only           = 0.21455
force on all atoms            = 1.00000
GOLD WIRE, ROUGH VALUES
temperature                   = 1200 K
kT                            = 0.1034 eV
tracer diffusivity            = 2.0e-09 cm2/s
D_tracer/f                    = 2.56e-09 cm2/s
resistivity                   = 12 microohm cm
current density               = 1.0e+04 A/cm2
electric field                = 0.12 V/cm
atomic drift                  = -0.90 micrometre/h
atomic drift                  = -2.50e-08 cm/s
apparent valence, D_tracer    = -10.77
effective valence, corrected  = -8.42
drift part, force on tracer   = -0.703 micrometre/h
drift part, force on hosts    = -0.197 micrometre/h
NEGLECTED EFFECTS
divacancy f, cells 3,4 / 4,5  = 0.458 / 0.458
assumed divacancy share of D* = 10 %
1/f with divacancies          = 1.370
valence with divacancies      = -7.86
activation energy             = 1.8 eV
D* error for 5 K error      = 7.3 %
boundary width, grain size    = 0.5 nm, 0.5 mm
boundary/lattice diffusivity  = 5e+03
max. grain-boundary D* share  = 1.5 %
heat of transport, gradient   = 1 eV, 20 K/cm
thermal/electrical force      = 1.6 %
jump length                   = 0.29 nm
force times jump length / kT  = 2.8e-07
assumed vacancy fraction      = 1e-04
rough upper estimate, f shift = 1.0e-04
valence if v/3 is used for v  = -2.81
checks complete
```
